\section*{Voronkov's criterion for grown silicon and its bearing on oxygen precipitation}

\section{What the form of the answer must be}

A silicon crystal is pulled from its melt at a steady rate $V$. At the interface the temperature is $T_m$ and falls into the crystal with gradient $G$. Vacancies (V) and self-interstitials (I) enter at the interface, diffuse, drift with the crystal and annihilate in pairs. Which species is left when the crystal is cold?

Equilibrium concentrations fall on cooling, through Boltzmann factors. Near the interface, a formation energy $E$ and the gradient $G$ therefore define one length,
\begin{equation}
\ell=\frac{kT_m^2}{EG}.
\end{equation}
If recombination is so fast that its rate drops out, and the diffusivities $D_V,D_I$ are constant, the transport equations add only $V$, $D_V$ and $D_I$, and a common factor in all concentrations cancels. The pull rate can enter only through $\lambda=V\ell$, which has the dimension of a diffusivity. The balance point between the species must then have the form
\begin{equation}
V\ell=D_I\,F\!\left(\frac{D_V}{D_I},\frac{C_{Vm}}{C_{Im}}\right)
\quad\Longrightarrow\quad
\frac VG=\frac{E}{kT_m^2}\,D_I F ,
\end{equation}
where $C_{Vm},C_{Im}$ are the interface concentrations. Thus $V$ and $G$ matter through their ratio. The function $F$ needs the transport equations.

\section{Model and conserved flux}

Let $z$ run from the interface into the crystal, in the frame of the interface, so that the crystal moves with velocity $+V$. We assume one-dimensional transport, no sinks such as voids or side surfaces, no defect drift driven by the temperature gradient itself, equilibrium concentrations at $z=0$, and
\begin{equation}
\frac1T=\frac1{T_m}+\frac{G}{T_m^2}z .
\end{equation}
Differentiation at $z=0$ gives $-T'/T_m^2=G/T_m^2$, hence $T'=-G$, as required.

For $X=V,I$ the flux and steady balance are
\begin{equation}
J_X=VC_X-D_XC_X',\qquad J_X'=-R,
\end{equation}
with $R$ the net number of pairs annihilated per volume and time. The same $R$ occurs for both species, so subtraction removes it:
\begin{equation}
J_V-J_I=\Phi=\text{constant}.
\end{equation}

Fast recombination enforces local pair equilibrium, $C_VC_I=P(T)$. With formation energies $E_V,E_I$ and $E=(E_V+E_I)/2$,
\begin{equation}
P=C_{Vm}C_{Im}\exp\!\left[-(E_V+E_I)\frac{Gz}{kT_m^2}\right]
=C_{Vm}C_{Im}e^{-2s},\qquad s=\frac z\ell .
\end{equation}
Define
\begin{equation}
\Delta=C_V-C_I,\qquad u=D_VC_V-D_IC_I,\qquad \varphi=\Phi/V .
\end{equation}
The conserved flux reads $V\Delta-u'(z)=V\varphi$. Since $d/dz=\ell^{-1}d/ds$,
\begin{equation}
\frac{du}{ds}=\lambda(\Delta-\varphi). \label{ode}
\end{equation}

\section{Why the cold crystal fixes the flux}

At fixed $P$, raising $C_V$ lowers $C_I$. Therefore $du=D_V\,dC_V+D_I|dC_I|$ and $d\Delta=dC_V+|dC_I|$, and $\Delta$ rises with $u$. If $D_{\max}$ is the larger diffusivity, two states with the same $P$ and $u_1>u_2$ obey
\begin{equation}
\Delta_1-\Delta_2\ge (u_1-u_2)/D_{\max}. \label{mono}
\end{equation}

Concentrations must stay finite as $s\to\infty$. This selects one $\varphi$. Suppose two bounded solutions with the same interface values had $\varphi_1<\varphi_2$. Their difference $w=u_1-u_2$ starts at zero and satisfies
\begin{equation}
w'=\lambda(\Delta_1-\Delta_2)+\lambda(\varphi_2-\varphi_1).
\end{equation}
It becomes positive, and the first term is then positive too. So $w$ grows at least linearly, and the two solutions cannot both be bounded.

A bounded solution does exist. For very negative $\varphi$ the right side of (\ref{ode}) is positive from the start and $u$ runs to $+\infty$; for very large $\varphi$ it runs to $-\infty$. Either escape, once $u$ is far enough out, survives a small change of $\varphi$. The two sets of escaping values are therefore open, and two disjoint, non-empty open sets cannot cover the whole line. Some $\varphi$ gives no escape.

Deep in the crystal $P\to0$, so at most one species remains: $\Delta=u/D_V$ for $u>0$ and $\Delta=u/D_I$ for $u<0$. Equation (\ref{ode}) then drives $u$ away from the point where $\Delta=\varphi$, and a bounded solution must approach that point. Hence
\begin{equation}
C_V-C_I\longrightarrow\varphi .
\end{equation}
Positive $\varphi$ leaves vacancies at concentration $\varphi$; negative $\varphi$ leaves interstitials at concentration $|\varphi|$.

\section{The critical ratio}

Set $\varphi=0$ and try a common decay,
\begin{equation}
C_V=C_{Vm}e^{-s},\qquad C_I=C_{Im}e^{-s}.
\end{equation}
The product is $P$, as it must be. Both $u$ and $\Delta$ are proportional to $e^{-s}$, so $u'=-u$, and (\ref{ode}) becomes
\begin{equation}
-(D_VC_{Vm}-D_IC_{Im})=\lambda(C_{Vm}-C_{Im}).
\end{equation}
This fixes
\begin{equation}
\lambda_c=\frac{D_IC_{Im}-D_VC_{Vm}}{C_{Vm}-C_{Im}} .
\end{equation}
With $\lambda=VkT_m^2/(EG)$ we obtain Voronkov's criterion,
\begin{equation}
\boxed{\left(\frac VG\right)_c=\frac{E}{kT_m^2}\,
\frac{D_IC_{Im}-D_VC_{Vm}}{C_{Vm}-C_{Im}} } \label{vor}
\end{equation}

We take $C_{Vm}>C_{Im}$ and $D_IC_{Im}>D_VC_{Vm}$: vacancies are more numerous, but interstitials carry more by diffusion. Drift then favours vacancies and diffusion down the concentration gradient favours interstitials. If just one of the two inequalities is reversed, (\ref{vor}) is negative and no pull rate gives a balance.

It remains to show which side is which. Let the subscript $c$ mark the critical profile and put $w=u-u_c$. Then
\begin{equation}
w'=\lambda(\Delta-\Delta_c)+(\lambda-\lambda_c)\Delta_c-\lambda\varphi .
\end{equation}
Take $\lambda>\lambda_c$ and suppose $\varphi\le0$. Since $\Delta_c>0$, $w$ leaves zero upwards. From (\ref{mono}), $w'\ge\lambda w/D_{\max}$ afterwards, so $w$ grows exponentially. This contradicts boundedness, and therefore $\varphi>0$. For $\lambda<\lambda_c$ and $\varphi\ge0$ all signs reverse and $w$ runs to $-\infty$, so $\varphi<0$. Within the model, vacancies survive above the critical ratio and interstitials below it.

\section{How much survives}

\subsection{Close to the critical ratio}

Let $\lambda=\lambda_c+\delta\lambda$. At fixed $P$ a small change is $C_V\to C_V(1+\epsilon)$, $C_I\to C_I(1-\epsilon)$. Dividing the changes of $\Delta$ and $u$ gives $\delta\Delta=\kappa w$ with
\begin{equation}
\kappa=\frac{C_{Vm}+C_{Im}}{D_VC_{Vm}+D_IC_{Im}},
\end{equation}
which is constant because the concentration ratio is constant along the critical profile. Write $\Delta_m=C_{Vm}-C_{Im}$ and $a=\lambda_c\kappa$. To first order
\begin{equation}
w'-aw=-\lambda_c\varphi+\delta\lambda\,\Delta_m e^{-s}.
\end{equation}
Multiply by $e^{-as}$, which makes the left side $(we^{-as})'$, and integrate from $0$ to $\infty$. Both end values vanish:
\begin{equation}
0=-\frac{\lambda_c\varphi}{a}+\frac{\delta\lambda\,\Delta_m}{1+a}
\quad\Longrightarrow\quad
\varphi\simeq\Delta_m\,\frac{a}{1+a}\,\frac{\delta\lambda}{\lambda_c}. \label{lin}
\end{equation}
The expansion is poor in the deep tail, where $|\varphi|$ exceeds the critical concentrations. That tail has the small weight $e^{-as}$ and recedes as $\delta\lambda\to0$.

\subsection{Fast and slow pulling}

For $\lambda\to\infty$, equation (\ref{ode}) gives $\varphi=\Delta-u'/\lambda\to\Delta_m$ at the interface: drift carries in the interface excess. For $\lambda\to0$, $u$ hardly changes while $P$ decays. The tail condition for interstitials, $u=D_I\varphi$, then gives
\begin{equation}
\varphi\to-\left(C_{Im}-\frac{D_V}{D_I}C_{Vm}\right).
\end{equation}
The slow limit is of restricted use in a real crystal, since there is then time for defects to reach the side surface.

\section{Worked example}

The following round values lie in the regime of Czochralski silicon: $T_m=1685$ K, $G=3.0$ K/mm, $E_V=3.8$ eV, $E_I=4.2$ eV, hence $E=4.0$ eV. At the interface $C_{Vm}=8\times10^{14}$ and $C_{Im}=6\times10^{14}$ cm$^{-3}$, with $D_V=4\times10^{-5}$ and $D_I=5\times10^{-4}$ cm$^2$/s. Then
\begin{align}
\lambda_c&=\frac{3.00\times10^{11}-0.32\times10^{11}}{2\times10^{14}}
=1.34\times10^{-3}\ \text{cm}^2/\text{s},\\
\ell&=\frac{kT_m^2}{EG}=20.4\ \text{mm},\\
(V/G)_c&=2.19\times10^{-5}\ \text{cm}^2/(\text{K s})
=0.131\ \text{mm}^2/(\text{K min}).
\end{align}
At this gradient the critical pull rate is $0.131\times3.0=0.39$ mm/min.

Here $a=5.65$, so (\ref{lin}) predicts $2\times10^{14}\times5.65/6.65=1.70\times10^{14}$ cm$^{-3}$ per unit relative change of $V/G$, or $\pm1.7\times10^{13}$ cm$^{-3}$ for ten percent. The full equation (\ref{ode}) can be integrated numerically from deep in the crystal back to the interface, a direction in which errors decay, with $\varphi$ adjusted until the interface ratio is right. This gives $+1.57\times10^{13}$ cm$^{-3}$ ten percent above critical and $-1.86\times10^{13}$ cm$^{-3}$ ten percent below. The asymmetry is the nonlinear correction to (\ref{lin}).

\section{The part played by recombination}

Let pairs annihilate at rate $R=k_r(C_VC_I-P)$. With $k_r=0$ each species obeys $D_XC_X''=VC_X'$, whose solutions are a constant and $e^{Vz/D_X}$. Only the constant is bounded. Both species keep their interface values, and $\varphi=\Delta_m$ for every $V/G$: the criterion is gone.

To see the approach to the fast limit, use the dimensionless rate $K=k_r\ell^2C_0/D_0$, with $C_0=10^{14}$ cm$^{-3}$ and $D_0=10^{-4}$ cm$^2$/s. The two balance equations were solved by finite differences and Newton iteration, with constant $k_r$, over a depth $8\ell$ with zero gradient at the far end. The values of $\varphi$, in $10^{13}$ cm$^{-3}$, are
\begin{center}
\begin{tabular}{lcc}
$K$ & $0.8\,(V/G)_c$ & $1.2\,(V/G)_c$\\
$0$ & $20.0$ & $20.0$\\
$1$ & $13.9$ & $17.4$\\
$10^2$ & $-3.0$ & $4.3$\\
$10^5$ & $-4.09$ & $2.91$\\
fast limit & $-4.09$ & $2.91$
\end{tabular}
\end{center}

For the size of $K$, consider steady diffusion to a capture sphere of radius $r_c$. It delivers $4\pi r_c(D_V+D_I)C$ partners per second. Including a capture barrier $B$ as a Boltzmann factor, $k_r\approx4\pi r_c(D_V+D_I)e^{-B/kT_m}$. Even with a chosen barrier of 1 eV and $r_c=0.3$ nm, $K\approx9\times10^5$, well inside the fast regime.

\section{From surviving defects to oxygen precipitates}

The criterion says which point defect survives. It does not by itself say how much oxygen precipitates. The link is volume. An SiO$_2$ unit takes up two oxygen atoms and one lattice silicon atom. It occupies $\Omega_{ox}$, while the silicon site supplies $\Omega_{Si}$. Per oxygen atom, a strain-free precipitate therefore needs
\begin{equation}
\gamma=\frac12\left(\frac{\Omega_{ox}}{\Omega_{Si}}-1\right)
\end{equation}
vacancies. Emitting an interstitial supplies the same room as absorbing a vacancy.

Let $S_O$ and $S_V$ be the oxygen and vacancy concentrations divided by their equilibrium values. We assume pair equilibrium, $S_I=1/S_V$. At 1000\,$^\circ$C this is a stronger assumption than at the melting point: with the capture radius and 1 eV barrier used above and the supersaturations used below, the pair reaction needs 170 to 1300 s to relax, and with a 0.5 eV barrier 2 to 14 s. In dilute solution, removing one oxygen atom gains $kT\ln S_O$ and removing one vacancy gains $L=kT\ln S_V$. Suppose $x$ vacancies are absorbed per oxygen atom, and model the remaining misfit by a quadratic strain energy, with $e_0$ its value at $x=0$. The driving energy per oxygen atom is
\begin{equation}
f(x)=kT\ln S_O+xL-e_0(1-x/\gamma)^2 .
\end{equation}
Setting $f'(x)=L+(2e_0/\gamma)(1-x/\gamma)=0$ gives
\begin{equation}
x=\gamma\left(1+\frac{\gamma L}{2e_0}\right).
\end{equation}
On substitution, $xL=\gamma L+(\gamma L)^2/2e_0$ and the strain term is $(\gamma L)^2/4e_0$, so
\begin{equation}
f=kT\ln S_O+\gamma L+\frac{(\gamma L)^2}{4e_0},\qquad \frac{df}{dL}=x .
\end{equation}
While $x>0$, vacancy supersaturation raises the driving energy and interstitial supersaturation lowers it.

For a sphere of radius $r$, interface energy $\sigma$ and volume $v=\Omega_{ox}/2$ per oxygen atom,
\begin{equation}
\Delta G(r)=4\pi r^2\sigma-\frac{4\pi r^3}{3v}f .
\end{equation}
For $f>0$ the maximum lies at $r^*=2\sigma v/f$, and insertion gives
\begin{equation}
\Delta G^*=16\pi\left(1-\tfrac23\right)\frac{\sigma^3v^2}{f^2}
=\frac{16\pi\sigma^3v^2}{3f^2}.
\end{equation}

Take 1000\,$^\circ$C, $8\times10^{17}$ cm$^{-3}$ of oxygen, a solubility of $1\times10^{17}$ cm$^{-3}$, $\sigma=0.5$ J/m$^2$, $e_0=1.5$ eV, $\Omega_{ox}=0.045$ nm$^3$ and $\Omega_{Si}=0.0200$ nm$^3$. These give $\gamma=0.62$ and $kT\ln S_O=0.228$ eV. A tenfold vacancy supersaturation adds $\gamma L=0.158$ eV and a strain correction of $0.004$ eV. With oxygen content and temperature held fixed, and for as long as the stated $S_V$ lasts:
\begin{center}
\begin{tabular}{lccc}
crystal & $S_V$ & $f$ (eV) & $\Delta G^*$ (eV)\\
vacancy-rich & $10$ & $0.39$ & $1.7$\\
neutral & $1$ & $0.23$ & $5.0$\\
interstitial-rich & $0.1$ & $0.075$ & $46$
\end{tabular}
\end{center}
The contrast is large because $f$ changes fivefold and enters squared in the denominator. The barriers scale as $\sigma^3$, and $\sigma$ is a chosen value: 0.35 and 0.7 J/m$^2$ give 1.7 and 14 eV for the neutral crystal. The numbers show a trend, not nucleation rates: the vacancy-rich critical nucleus has about nine oxygen atoms, too few for a sharp interface energy to be reliable. Nor does a free supersaturation last. With $D_V\approx1.6\times10^{-5}$ cm$^2$/s at this temperature, free vacancies leave a wafer of thickness $d=0.8$ mm in a time of order $d^2/(\pi^2D_V)\approx40$ s, if its surfaces are perfect sinks. Binding to oxygen, which is not modelled here, slows this loss in real wafers. In a thick crystal they escape far more slowly.

The assumed supersaturation means $1.7\times10^{12}$ free vacancies per cm$^3$, about a tenth of the excess found ten percent above critical. The rest is taken to have gone into voids or traps. If those sinks leave $S_V=1$, the advantage computed here is lost; any help from trapped vacancies is outside this estimate. The free vacancies can house $1.7\times10^{12}/0.62=2.7\times10^{12}$ oxygen atoms per cm$^3$, a few millionths of the oxygen present. They can assist nucleation, but strain-free growth of the bulk of the oxide must emit interstitials or absorb newly supplied vacancies, for example from the surfaces.

\section{Real crystals}

Critical ratios used for Czochralski silicon are roughly 0.1 to 0.2 mm$^2$/(K min), and the model value lies in that range. This is no precise prediction, because (\ref{vor}) divides by a small difference of uncertain concentrations: raising $C_{Vm}$ by 1\% lowers the ratio by 4\%. Other shifts, relative to 0.131 mm$^2$/(K min), are as follows.
\begin{itemize}
\item Migration energies of 0.4 eV for vacancies and 0.9 eV for interstitials make the diffusivities fall on cooling. Solving the zero-flux equation numerically with them, and with $T$ rather than $1/T$ linear in $z$, lowers the ratio by 2.5\%. This small figure holds only for a flux $-D_XC_X'$. If the temperature gradient also drives the defects, through an added flux $-D_XC_XQ_XT'/(kT^2)$ with a heat of transport $Q_X$, the total shift is much larger: about $+12\%$ for $Q_I=0.5$ eV and $Q_V=0$, and about $+22\%$ or $-27\%$ for $Q_X$ equal to plus or minus the migration energies. The $Q_X$ are poorly known.
\item Take thermal stress in the plane of the interface, with mean compression $p=10$ MPa. Atoms are exchanged with the unloaded melt, so only the relaxation volume of a defect does work against this stress. With relaxation volumes of minus one atomic site for the vacancy and plus one for the interstitial, the stress multiplies $C_{Vm}$ by $e^{p\Omega_{Si}/kT_m}$ and divides $C_{Im}$ by it. The ratio falls by about 7\%. These volumes are illustrative and the shift follows them: half a site each gives about 3\%.
\item Interstitials diffuse sideways by about $\sqrt{D_I\ell/V}=12$ mm during the time $\ell/V$ at the critical pull rate. They go on diffusing as the crystal cools. With the migration energy above, $D_I$ falls roughly as $e^{-0.9s/4.0}$, which raises the total spread by a factor $\sqrt{4.0/0.9}=2.1$, to roughly 25 mm. Where interstitials survive, the one-dimensional result is therefore unreliable within a few centimetres of the side surface.
\end{itemize}

The gradient also varies across the interface. Where $G$ is larger at the edge than at the centre, a single pull rate can put the centre above the critical ratio and the edge below it. One wafer can then hold both kinds of material, although sideways diffusion and loss at the side surface can erase a narrow interstitial-rich rim. To keep both excesses small, $V/G$ must stay near critical over the whole radius: in this model a ten percent departure already leaves more than $10^{13}$ defects per cm$^3$ before they aggregate.
